# Why anodic bias first speeds, then passivates, silicon in alkali: a numerical check

```python
"""Anodic passivation of silicon in alkali: result under test.

Bare sites are removed chemically (k_chem), dissolve anodically (k_active,
2 electrons) or become oxide (k_oxide, 4 electrons). Oxide dissolves at
k_dissolve and leaves a bare site. Rates k_active and k_oxide grow as
exp(alpha*E/VT), where E is bias from open circuit and VT = kT/e.
With x = k_oxide/k_dissolve, s = alpha_active/alpha_oxide and
kappa = k_active/k_dissolve at x = 1, the steady current has one peak
if 0 < s < 1, at (1-s)*x**s - s*x**(s-1) = 4/(2*kappa), and none if s >= 1.
If s < 1, it tends to 4*e*N*k_dissolve at large bias, N being sites per area.
Lengths are in cm and rates in 1/s unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

charge = const.e
temperature = 333.0
VT = const.k * temperature / charge
site_density = 6.8e14
silicon_density = 5.0e22
oxide_density = 2.2e22
N_ACTIVE, N_OXIDE = 2, 4
base = dict(k_active0=1.0, k_oxide0=1e-6, k_dissolve=0.05,
            k_chem=50.0, alpha_active=0.25, alpha_oxide=0.75)


def rates(E, p):
    active = p["k_active0"] * np.exp(p["alpha_active"] * E / VT)
    oxide = p["k_oxide0"] * np.exp(p["alpha_oxide"] * E / VT)
    return active, oxide


def bare_fraction(k_oxide, k_dissolve):
    """Stationary state of the two-state balance, solved as a linear system."""
    matrix = np.array([[-k_oxide, k_dissolve], [1.0, 1.0]])
    return np.linalg.solve(matrix, np.array([0.0, 1.0]))[0]


def current_from_bare(E, bare, p):
    active, oxide = rates(E, p)
    electrons = N_ACTIVE * active + N_OXIDE * oxide
    return 1e3 * charge * site_density * electrons * bare  # mA/cm2


def current(E, p):
    return current_from_bare(E, bare_fraction(rates(E, p)[1], p["k_dissolve"]), p)


def etch_rate(E, p):
    active, oxide = rates(E, p)
    bare = bare_fraction(oxide, p["k_dissolve"])
    atoms = site_density * (p["k_chem"] + active + oxide) * bare
    return atoms / silicon_density * 1e7 * 60  # nm/min


def search_peak(func):
    """Maximum found by direct search, without the derived condition."""
    grid = np.linspace(0.0, 1.2, 121)
    centre = grid[np.argmax([func(E) for E in grid])]
    found = minimize_scalar(lambda E: -func(E), method="bounded",
                            bounds=(centre - 0.01, centre + 0.01),
                            options={"xatol": 1e-11})
    return found.x, -found.fun


def condition_peak(p, kind):
    """Root of the derived peak condition; returns bias and x."""
    s = p["alpha_active"] / p["alpha_oxide"]
    kd = p["k_dissolve"]
    kappa = p["k_active0"] * (kd / p["k_oxide0"]) ** s / kd
    if kind == "current":
        right = N_OXIDE / (N_ACTIVE * kappa)
    else:
        right = (1 - p["k_chem"] / kd) / kappa
    log_x = brentq(lambda q: (1 - s) * np.exp(s * q)
                   - s * np.exp((s - 1) * q) - right, -40, 40, xtol=1e-13)
    E = VT / p["alpha_oxide"] * (log_x + np.log(kd / p["k_oxide0"]))
    return E, np.exp(log_x)


# Existence and uniqueness of maxima over a wide range of parameters
log_grid = np.arange(-15, 15, 0.05)
x_grid = np.exp(log_grid)
bare_grid = np.array([bare_fraction(x, 1.0) for x in x_grid])
for slope_ratio in (0.2, 0.5, 0.8, 1.0, 1.3):
    for kappa_test in (1.0, 30.0, 1000.0):
        active_grid = kappa_test * x_grid ** slope_ratio
        signal = (N_ACTIVE * active_grid + N_OXIDE * x_grid) * bare_grid
        direction = np.sign(np.diff(signal))
        turns = np.count_nonzero(np.diff(direction))
        assert direction[0] > 0
        assert turns == (1 if slope_ratio < 1 else 0)
        if slope_ratio < 1:
            removal = (10.0 + active_grid + x_grid) * bare_grid
            direction = np.sign(np.diff(removal))
            assert direction[0] > 0 and direction[-1] < 0
            assert np.count_nonzero(np.diff(direction)) == 1

# Derived peak positions against direct searches
s = base["alpha_active"] / base["alpha_oxide"]
kd = base["k_dissolve"]
kappa = base["k_active0"] * (kd / base["k_oxide0"]) ** s / kd
E_peak, x_peak = condition_peak(base, "current")
E_search, j_peak = search_peak(lambda E: current(E, base))
assert abs(E_peak - E_search) < 1e-6
E_etch, x_etch = condition_peak(base, "etch")
E_search, etch_peak = search_peak(lambda E: etch_rate(E, base))
assert abs(E_etch - E_search) < 1e-6 and E_etch < E_peak
j_passive = 1e3 * N_OXIDE * charge * site_density * kd
x0 = s / (1 - s)
assert abs(j_peak / j_passive * (1 - x0 / x_peak) - 1) < 1e-6
E_approx = VT / base["alpha_oxide"] * np.log(x0 * kd / base["k_oxide0"])
j_approx = 1e3 * N_ACTIVE * charge * site_density * rates(E_approx, base)[0] * (1 - s)
assert abs(j_approx / j_peak - 1) < 0.01

# Random histories of single sites: count electrons and removed atoms
rng = np.random.default_rng(12)
cycles = 400000
worst_history = 0.0
for E in (0.25, E_peak, 0.6):
    active, oxide = rates(E, base)
    bare_time = rng.exponential(1 / oxide, cycles)
    oxide_time = rng.exponential(1 / kd, cycles)
    active_events = rng.poisson(active * bare_time).sum()
    chemical_events = rng.poisson(base["k_chem"] * bare_time).sum()
    duration = bare_time.sum() + oxide_time.sum()
    electrons = (N_ACTIVE * active_events + N_OXIDE * cycles) / duration
    atoms = (active_events + chemical_events + cycles) / duration
    x = oxide / kd
    scaled_active = kappa * x ** s
    j_formula = kd * (N_ACTIVE * scaled_active + N_OXIDE * x) / (1 + x)
    atoms_formula = kd * (base["k_chem"] / kd + scaled_active + x) / (1 + x)
    errors = abs(electrons / j_formula - 1), abs(atoms / atoms_formula - 1)
    worst_history = max(worst_history, *errors)
assert worst_history < 0.015  # sampling error is a few parts per thousand

# Causes: no oxide means no peak; oxide dissolution sets the passive current
no_oxide = dict(base, k_oxide0=0.0)
assert np.all(np.diff([current(E, no_oxide) for E in np.linspace(0, 1.2, 200)]) > 0)
assert abs(current(1.2, base) / j_passive - 1) < 0.01
assert abs(current(1.2, dict(base, k_dissolve=2 * kd)) / j_passive - 2) < 0.02
assert abs(current(1.2, dict(base, k_active0=2.0)) / j_passive - 1) < 0.01

# Bias step from the current peak to 0.6 V
E_step = 0.6
oxide_step = rates(E_step, base)[1]
bare_start = bare_fraction(rates(E_peak, base)[1], kd)
bare_end = bare_fraction(oxide_step, kd)
decay_time = 1 / (oxide_step + kd)
step = solve_ivp(lambda t, b: kd * (1 - b) - oxide_step * b,
                 (0, decay_time), [bare_start], rtol=1e-9, atol=1e-12)
remaining = (step.y[0, -1] - bare_end) / (bare_start - bare_end)
assert abs(remaining - np.exp(-1)) < 1e-6
j_step_start = current_from_bare(E_step, bare_start, base)
assert j_step_start > j_peak > current(E_step, base)


def sweep_peak(speed, start, stop):
    """Peak of the current in a linear sweep; speed in V/s carries its sign."""
    def slope(E, b):
        return (kd * (1 - b) - rates(E, base)[1] * b) / speed
    points = np.linspace(start, stop, 4001)
    first = bare_fraction(rates(start, base)[1], kd)
    run = solve_ivp(slope, (start, stop), [first], method="Radau",
                    t_eval=points, rtol=1e-7, atol=1e-11)
    assert run.success
    values = current_from_bare(run.t, run.y[0], base)
    best = np.argmax(values)
    return run.t[best], values[best]


E_slow, j_slow = sweep_peak(1e-6, 0.0, 0.8)
assert abs(j_slow / j_peak - 1) < 0.01 and abs(E_slow - E_peak) < 0.005
E_forward, j_forward = sweep_peak(1e-3, 0.0, 0.8)
E_back, j_back = sweep_peak(-1e-3, 0.8, 0.0)
assert j_forward > j_peak > j_back


def undercut_current(E, k_undercut):
    """Oxide is also lost at k_undercut times the bare fraction."""
    oxide = rates(E, base)[1]
    bare = brentq(lambda b: (kd + k_undercut * b) * (1 - b) - oxide * b,
                  0.0, 1.0, xtol=1e-16)
    return current_from_bare(E, bare, base)


weak_undercut, strong_undercut = 0.01 * base["k_chem"], base["k_chem"]
E_weak, j_weak = search_peak(lambda E: undercut_current(E, weak_undercut))
E_strong, j_strong = search_peak(lambda E: undercut_current(E, strong_undercut))
assert j_strong > j_weak > j_peak
assert abs(undercut_current(1.2, strong_undercut) / j_passive - 1) < 0.02

# Other neglected effects and sensitivities
steeper = dict(base, alpha_active=0.30)
E_steeper, j_steeper = search_peak(lambda E: current(E, steeper))
weaker = dict(base, alpha_active=0.20, alpha_oxide=0.60)
E_weaker, j_weaker = search_peak(lambda E: current(E, weaker))
assert abs(E_weaker * 0.8 - E_peak) < 1e-6 and abs(j_weaker / j_peak - 1) < 1e-8
slow_facet = dict(base, k_chem=0.5)
E_facet, etch_facet = search_peak(lambda E: etch_rate(E, slow_facet))
assert abs(E_facet - condition_peak(slow_facet, "etch")[0]) < 1e-6
assert E_etch < E_facet < E_peak
doping, bending, helmholtz = 1e16, 0.3, 1e-5
permittivity = 11.7 * const.epsilon_0 / 100  # F/cm
depletion = np.sqrt(charge * permittivity * doping / (2 * (bending - VT)))
silicon_share = helmholtz / (helmholtz + depletion)
field = 10.0  # MV/cm
film_nm = (1.0 - E_peak) / (field * 1e6) * 1e7
layer_nm = site_density / oxide_density * 1e7
path, conductivity = 1.0, 1.0
ohmic_mV = j_peak * path / conductivity
hydroxide, diffusion, boundary = 5.0, 3e-5, 0.01
supply = diffusion * hydroxide * 1e-3 * const.N_A / boundary
active_peak, oxide_peak = rates(E_peak, base)
demand = site_density * bare_start * (2 * base["k_chem"] + 4 * active_peak + 6 * oxide_peak)
hydrogen = current(0.0, base) * np.exp(-0.5 * E_peak / VT)
activation = 0.85
warm_factor = np.exp(activation * charge / const.k * (1 / temperature - 1 / (temperature + 5)))

print(f"Temperature {temperature:.0f} K; kT/e {1e3*VT:.2f} mV")
print(f"Surface sites {site_density:.2e} cm^-2")
print(f"Atom density Si {silicon_density:.1e}, SiO2 units {oxide_density:.1e} cm^-3")
print(f"Chemical etching k_c {base['k_chem']:.1f} s^-1")
print(f"Active dissolution k_a0 {base['k_active0']:.1f} s^-1")
print(f"Oxide formation k_o0 {base['k_oxide0']:.1e} s^-1")
print(f"Oxide dissolution k_d {kd:.3f} s^-1")
print(f"Slopes alpha_a {base['alpha_active']:.2f}, alpha_o {base['alpha_oxide']:.2f}")
print(f"Electrons: active {N_ACTIVE}, oxide {N_OXIDE}")
print(f"s {s:.4f}; kappa {kappa:.1f}; kappa_c {base['k_chem']/kd:.0f}; x0 {x0:.4f}")
print("Bias V | oxide fraction | current mA/cm2 | etch nm/min")
for E in (0.0, 0.2, E_etch, E_peak, 0.5, 0.6, 0.8, 1.0):
    covered = 1 - bare_fraction(rates(E, base)[1], kd)
    print(f"{E:.4f} | {covered:.6f} | {current(E, base):.4f} | {etch_rate(E, base):.3f}")
print(f"Current peak: {E_peak:.4f} V, x {x_peak:.4f}, {j_peak:.3f} mA/cm2")
print(f"At current peak: k_a {active_peak:.2f}, k_o {oxide_peak:.5f} s^-1")
print(f"Peak electrons per site {j_peak/(1e3*charge*site_density):.2f} s^-1")
print(f"Large-kappa estimate: {E_approx:.4f} V, {j_approx:.3f} mA/cm2")
print(f"Etch peak: {E_etch:.4f} V, x {x_etch:.4f}, {etch_peak:.1f} nm/min")
print(f"Etch peak / open-circuit etch rate {etch_peak/etch_rate(0.0, base):.3f}")
print(f"Passive limit {1e3*j_passive:.2f} uA/cm2; peak/passive {j_peak/j_passive:.1f}")
print(f"Passive silicon removal {site_density*kd/silicon_density*6e8:.3f} nm/min")
print(f"Passive oxide dissolution {site_density*kd/oxide_density*6e8:.3f} nm/min")
print(f"Largest random-history deviation {100*worst_history:.2f} %")
print(f"Step from peak to {E_step:.1f} V: initial {j_step_start:.2f} mA/cm2")
print(f"Step decay time {decay_time:.3f} s; final {current(E_step, base):.3f} mA/cm2")
print(f"Relaxation time at current peak {1/(oxide_peak+kd):.2f} s")
print(f"Forward sweep 1 mV/s: {E_forward:.3f} V, {j_forward:.2f} mA/cm2")
print(f"Return sweep 1 mV/s: {E_back:.3f} V, {j_back:.2f} mA/cm2")
print(f"Slow facet k_c {slow_facet['k_chem']:.1f} s^-1: etch peak {E_facet:.4f} V, {etch_facet:.1f} nm/min")
print(f"Undercut {weak_undercut:.1f} s^-1: peak {E_weak:.3f} V, {j_weak:.2f} mA/cm2")
print(f"Undercut {strong_undercut:.1f} s^-1: peak {E_strong:.3f} V, {j_strong:.1f} mA/cm2")
print(f"alpha_a {steeper['alpha_active']:.2f}: peak {E_steeper:.3f} V, {j_steeper:.2f} mA/cm2")
print(f"Both slopes times 0.8: peak {E_weaker:.3f} V, {j_weaker:.3f} mA/cm2")
print(f"Doping {doping:.0e} cm^-3, bending {bending:.1f} V, Helmholtz {1e6*helmholtz:.0f} uF/cm2")
print(f"Share of small bias step inside depleted Si, no surface states {100*silicon_share:.2f} %")
print(f"Film at 1 V for {field:.0f} MV/cm: {film_nm:.2f} nm; one layer {layer_nm:.2f} nm")
print(f"Ohmic drop at current peak, {path:.0f} cm at {conductivity:.0f} S/cm: {ohmic_mV:.2f} mV")
print(f"OH- {hydroxide:.0f} mol/L, D {diffusion:.0e} cm2/s, layer {1e4*boundary:.0f} um")
print(f"OH- demand/supply at current peak {100*demand/supply:.2f} %")
print(f"Hydrogen current left at peak (slope 0.5) {1e3*hydrogen:.3f} uA/cm2")
print(f"Passive current factor for +5 K at {activation:.2f} eV: {warm_factor:.3f}")
print("every check passed")
```

It prints:

```
Temperature 333 K; kT/e 28.70 mV
Surface sites 6.80e+14 cm^-2
Atom density Si 5.0e+22, SiO2 units 2.2e+22 cm^-3
Chemical etching k_c 50.0 s^-1
Active dissolution k_a0 1.0 s^-1
Oxide formation k_o0 1.0e-06 s^-1
Oxide dissolution k_d 0.050 s^-1
Slopes alpha_a 0.25, alpha_o 0.75
Electrons: active 2, oxide 4
s 0.3333; kappa 736.8; kappa_c 1000; x0 0.5000
Bias V | oxide fraction | current mA/cm2 | etch nm/min
0.0000 | 0.000020 | 0.2179 | 416.152
0.2000 | 0.003712 | 1.2399 | 452.917
0.3220 | 0.082894 | 3.3057 | 497.941
0.3877 | 0.334475 | 4.2548 | 430.737
0.5000 | 0.904510 | 1.6416 | 100.066
0.6000 | 0.992324 | 0.3332 | 15.204
0.8000 | 0.999958 | 0.0314 | 0.785
1.0000 | 1.000000 | 0.0221 | 0.419
Current peak: 0.3877 V, x 0.5026, 4.255 mA/cm2
At current peak: k_a 29.29, k_o 0.02513 s^-1
Peak electrons per site 39.05 s^-1
Large-kappa estimate: 0.3875 V, 4.248 mA/cm2
Etch peak: 0.3220 V, x 0.0904, 497.9 nm/min
Etch peak / open-circuit etch rate 1.197
Passive limit 21.79 uA/cm2; peak/passive 195.3
Passive silicon removal 0.408 nm/min
Passive oxide dissolution 0.927 nm/min
Largest random-history deviation 0.46 %
Step from peak to 0.6 V: initial 28.89 mA/cm2
Step decay time 0.154 s; final 0.333 mA/cm2
Relaxation time at current peak 13.31 s
Forward sweep 1 mV/s: 0.396 V, 4.74 mA/cm2
Return sweep 1 mV/s: 0.383 V, 3.79 mA/cm2
Slow facet k_c 0.5 s^-1: etch peak 0.3866 V, 161.9 nm/min
Undercut 0.5 s^-1: peak 0.455 V, 8.57 mA/cm2
Undercut 50.0 s^-1: peak 0.631 V, 42.2 mA/cm2
alpha_a 0.30: peak 0.399 V, 8.43 mA/cm2
Both slopes times 0.8: peak 0.485 V, 4.255 mA/cm2
Doping 1e+16 cm^-3, bending 0.3 V, Helmholtz 10 uF/cm2
Share of small bias step inside depleted Si, no surface states 99.45 %
Film at 1 V for 10 MV/cm: 0.61 nm; one layer 0.31 nm
Ohmic drop at current peak, 1 cm at 1 S/cm: 4.25 mV
OH- 5 mol/L, D 3e-05 cm2/s, layer 100 um
OH- demand/supply at current peak 1.09 %
Hydrogen current left at peak (slope 0.5) 0.254 uA/cm2
Passive current factor for +5 K at 0.85 eV: 1.550
every check passed
```
